# Why Fixed-Charge Site Response Matrices Have No Inverse, part 2

The problem is to find which Hubbard parameters $U$ follow from the response of site populations $n_I$ to site potentials $\alpha_J$. Energies are in eV and responses in electrons per eV. Populations count both spins, and $N=\sum_In_I$. The orthogonal projectors $P_I$ on the $M$ sites sum to 1. Sites are linked when $P_I\rho P_J\ne0$, where $\rho$ projects on the occupied orbitals; the graph is taken to be connected.

The screened response is $\chi_{IJ}=\partial n_I/\partial\alpha_J$. The bare response $\chi^0$ keeps the Kohn-Sham potential frozen. Both are symmetric, have no positive eigenvalue and, at fixed $N$, annihilate the column of ones $\mathbf 1$:

$$\mathbf 1^T\chi=0,\qquad \chi\mathbf 1=0. \tag{4}$$

For occupied $i$ and empty $a$, real orbitals with energies $\varepsilon$,

$$\chi^0_{IJ}=-4\sum_{ia}
\frac{\langle i|P_I|a\rangle\langle a|P_J|i\rangle}
{\varepsilon_a-\varepsilon_i}. \tag{6}$$

If the mean field depends only on the populations, through a symmetric interaction $K$,

$$\delta n=\chi^0(\alpha+K\delta n),\qquad
\chi=\chi^0+\chi^0K\chi. \tag{9}$$

With $Q=1-\mathbf 1\mathbf 1^T/M$ and $+$ denoting the pseudo-inverse,

$$A\equiv(\chi^0)^+-\chi^+=QKQ. \tag{11}$$

In a real density functional (9) does not close, and the left side of (11) defines an effective interaction for neutral transfers. With $r_I$ the mean of row $I$ of $K$ and $k$ the mean of all its elements,

$$A_{IJ}=K_{IJ}-r_I-r_J+k. \tag{12}$$

For a pattern $t$ moving one electron from site $J$ to site $I$,

$$t^TKt=K_{II}+K_{JJ}-2K_{IJ}. \tag{14}$$

Adding $\eta_0\mathbf 1\mathbf 1^T$ to $\chi^0$ and $\eta\mathbf 1\mathbf 1^T$ to $\chi$ before inversion shifts every element of $A$ by

$$s=\frac{1}{M^2}\left(\frac1{\eta_0}-\frac1\eta\right). \tag{17}$$

The four-site chain has levels 0, 1.5, 0.4 and 1.1 eV, neighbour hopping $-1$ eV, $N=4$, $K_{IJ}=3/(1+|I-J|)$ eV, site field $K(n-\mathbf 1)$ and $kT=0.30$ eV.

## 2. Reference sites, reservoirs and a lithium fluoride ring

The symbols carried over are these. The matrices $\chi^0$ and $\chi$ give the bare and screened changes of the $M$ site populations $n_I$ with the site potentials $\alpha_J$. Both are symmetric, and at fixed charge both annihilate $\mathbf 1$, the column of ones. The projector $Q$ removes the uniform part of a vector, and a superscript $+$ denotes inversion among neutral patterns. For an interaction $K$ that closes in the populations and a connected set of sites, $A=(\chi^0)^+-\chi^+=QKQ$. Only combinations $t^TKt$ with $\sum_It_I=0$ are determined.

**Grounding one site.** A second remedy chooses a site $r$ as the zero of potential and deletes its row and column. To invert what remains, start from a neutral change $\delta n$. The potentials that produce it are $\alpha=\chi^+\delta n+c\mathbf 1$, with $c$ free. Choose $c$ so that $\alpha_r=0$:

$$\alpha_I=\sum_J(\chi^+_{IJ}-\chi^+_{rJ})\,\delta n_J. \tag{19}$$

The sum includes $J=r$, for which $\delta n_r=-\sum_{J\ne r}\delta n_J$. Eliminating $\delta n_r$ gives the inverse of the reduced matrix $\chi^{(r)}$:

$$[(\chi^{(r)})^{-1}]_{IJ}
=\chi^+_{IJ}-\chi^+_{rJ}-\chi^+_{Ir}+\chi^+_{rr}. \tag{20}$$

Subtract this from the same expression for the bare matrix. By (11), the result is the same combination of elements of $A$. The row means in (12) cancel from it, leaving

$$U^{(r)}_{IJ}=K_{IJ}-K_{rJ}-K_{Ir}+K_{rr}. \tag{21}$$

The on-site element is (14) with $r$ as the donor. The grounded site supplies the electron, so changing it changes the physical process and, in general, the value of $U$.

**Projecting only some sites.** Hubbard projectors often cover one shell, such as the $d$ orbitals, and leave the rest of the space unprojected. Let $S$ be the projected set and let $b$ denote the remainder, with projector $1-\sum_{I\in S}P_I$. The full matrix, including $b$, obeys (4). The block $\chi_{SS}$ is the full matrix with $b$ grounded. It is invertible if the graph including $b$ is connected. To see this, extend a vector $x$ on $S$ by zero on $b$. If $x^T\chi_{SS}x=0$, the extended vector is a null vector of the full matrix, because $\chi$ has no positive eigenvalue. It must then be uniform, and its zero on $b$ makes it vanish.

Conservation fixes the missing row and column completely:

$$\chi_{bJ}=-\sum_{I\in S}\chi_{IJ},\qquad
\chi_{bb}=\sum_{I,J\in S}\chi_{IJ}. \tag{22}$$

Adding this neutralizing background to the block restores charge balance, and with it the null vector. The enlarged matrix still has to be grounded or pseudo-inverted. A background that balances the charge is therefore not a cure for singularity.

If the remainder hardly responds, the block is close to singular. Let $m$ be the number of sites in $S$. A uniform trial vector in $\chi_{SS}$ gives the Rayleigh quotient $\chi_{bb}/m$, so at least one eigenvalue has magnitude no larger than $|\chi_{bb}|/m$. Small errors in the populations are then strongly amplified by inversion.

When $b$ contains several orbitals or atoms, its internal polarization also enters. The bare and screened calculations may draw the electron from different parts of $b$. The difference of inverse blocks is then not, in general, a combination of elements of $K$ for one definite transfer. It is an interaction screened by the unprojected part.

**An electron reservoir.** A different remedy lets $N$ change at fixed chemical potential $\mu$. At temperature $T>0$ let $\chi_\mu$ be the response in this open system. The occupations depend on the Hamiltonian minus $\mu$, so a rise $\delta\mu$ acts like the uniform site potential $-\delta\mu$. At fixed $N$, the chemical potential has to adjust:

$$\delta n=\chi_\mu(\alpha-\delta\mu\,\mathbf 1),\qquad
\mathbf 1^T\delta n=0. \tag{23}$$

The second equation gives $\delta\mu=\mathbf 1^T\chi_\mu\alpha/(\mathbf 1^T\chi_\mu\mathbf 1)$. Substitution into the first gives

$$\chi_N=\chi_\mu-
\frac{\chi_\mu\mathbf 1\mathbf 1^T\chi_\mu}
{\mathbf 1^T\chi_\mu\mathbf 1}. \tag{24}$$

Multiplication by $\mathbf 1$ gives zero, as it must. The denominator is $-\partial N/\partial\mu$. The construction therefore requires a system whose charge really changes with $\mu$.

With the reservoir attached, the argument leading to (9) is unchanged, except that $\mu$ is held fixed. If both open-system responses are invertible,

$$(\chi^0_\mu)^{-1}-\chi_\mu^{-1}=K. \tag{25}$$

In the four-site model of Section 1, central differences at $\mu$ fixed to its equilibrium value return the first row $(3.000,1.500,1.000,0.750)$ eV, the full interaction. The part lost at fixed charge has been recovered because the total charge was allowed to respond.

A reservoir in name is not sufficient. For orbital energies $\varepsilon_p$ and Fermi occupations $f_p$, the number of electrons is $2\sum_pf_p$. A uniform potential raises every $\varepsilon_p$ equally, and $df_p/d\varepsilon_p=-f_p(1-f_p)/kT$. Therefore

$$\mathbf 1^T\chi^0_\mu\mathbf 1
=-\frac{2}{kT}\sum_pf_p(1-f_p). \tag{26}$$

For $\mu$ in the middle of a gap $\Delta_g$, each term is smaller than $e^{-\Delta_g/2kT}$. The model gives $-1.29$ electrons per eV at $kT=0.30$ eV. With the same frozen field, $kT=0.02$ eV and $\mu$ in mid-gap, the magnitude is below $10^{-8}$ electrons per eV. The bare matrix is again singular for practical purposes. So is the screened one, since $\chi_\mu\mathbf 1=(1-\chi^0_\mu K)^{-1}\chi^0_\mu\mathbf 1$.

In a periodic cell, charging also requires a rule for the compensating background and the average potential. A rule that adds $g(\delta N)^2/2$ to the energy adds $g$ to every element of $K$. The total-charge part of a Hubbard parameter inherits this choice; neutral transfers do not.

**The lithium fluoride ring.** The example is an isolated planar (LiF)$_2$ ring in the PBE functional and the 6-31G basis. The two Li atoms lie 0.110 nm from the centre on one axis, and the two F atoms 0.130 nm from it on the perpendicular axis. The Li–F distance is $\sqrt{0.110^2+0.130^2}=0.170$ nm. These positions are chosen, not relaxed. Löwdin projectors, built from symmetrically orthogonalized atomic basis functions, assign all 24 electrons to the four atoms. The populations are 2.576 on each Li and 9.424 on each F. They belong to this projector and basis and are not ionic charges in a unique sense.

Equation (6) gave $\chi^0$. The coupled-perturbed Kohn-Sham equations, which include the induced Hartree and exchange-correlation potential, gave $\chi$. In the order Li, Li, F, F, the F rows are, in electrons per eV,

$$\begin{aligned}
\chi^0_F&:(0.03897,\ 0.03897,\ -0.08275,\ 0.00481),\\
\chi_F&:(0.02531,\ 0.02531,\ -0.05125,\ 0.00063).
\end{aligned} \tag{27}$$

Each row sums to zero. The mirror symmetry of the ring fixes three neutral eigenvectors:

$$\begin{aligned}
v_s&=(-1,-1,1,1)/2,\\
v_f&=(0,0,1,-1)/\sqrt2,\\
v_l&=(1,-1,0,0)/\sqrt2.
\end{aligned} \tag{28}$$

They describe transfer from the Li pair to the F pair, between the two F atoms, and between the two Li atoms. For an eigenvalue $\lambda^0$ of $\chi^0$ and the corresponding $\lambda$ of $\chi$, the interaction is $\kappa=1/\lambda^0-1/\lambda$:

$$\begin{aligned}
\kappa_s&=-\frac1{0.15587}+\frac1{0.10123}=3.46\ \text{eV},\\
\kappa_f&=-\frac1{0.08755}+\frac1{0.05188}=7.85\ \text{eV},\\
\kappa_l&=-\frac1{0.08644}+\frac1{0.08044}=0.86\ \text{eV}.
\end{aligned} \tag{29}$$

For any neutral pattern, $t^TAt$ is the sum of these energies weighted by the squared overlaps of $t$ with the eigenvectors:

$$t^TAt=\kappa_s(t\cdot v_s)^2+\kappa_f(t\cdot v_f)^2
+\kappa_l(t\cdot v_l)^2. \tag{30}$$

The different values of $U_F$ can now be traced to different sources for the electron placed on the first F atom:

| Convention | Pattern $t$ (Li, Li, F, F) | $U_F$ (eV) |
|---|---|---|
| Pseudo-inverse | $(-\frac14,-\frac14,\frac34,-\frac14)$ | 4.79 |
| One Li grounded | $(-1,0,1,0)$ | 7.82 |
| Other F grounded | $(0,0,1,-1)$ | 15.71 |
| F projectors only | $(-\frac12,-\frac12,1,0)$ | 7.39 |
| F plus Li background, pseudo-inverse | $(-\frac16,-\frac16,\frac23,-\frac13)$ | 4.31 |

For example, the pseudo-inverse value is $\kappa_s/4+\kappa_f/2=0.87+3.93=4.79$ eV with unrounded terms. Grounding one Li gives $\kappa_s+\kappa_f/2+\kappa_l/2=7.82$ eV. With F projectors only, both Li atoms are at zero potential, and mirror symmetry makes them donate equally in the bare and screened cases. The term $\kappa_l/2=0.43$ eV is therefore absent, which explains the difference between 7.82 and 7.39 eV. In the last line, the two Li atoms form one background site, and the pseudo-inverse spreads the compensating charge equally over three sites instead of four.

Unequal regularizers move the result without changing any physical process. With $\eta_0=-0.01$ and $\eta=-0.02$ electrons per eV, (17) gives $(-100+50)/16=-3.12$ eV. The pseudo-inverse value falls from 4.79 to 1.67 eV. It looks like a plausible Hubbard parameter, but the fall was set by two arbitrary numbers.

The stiffness for moving one electron from the Li pair to the F pair is free of this ambiguity. Its pattern is $v_s$, so it equals $\kappa_s=3.46$ eV. The full energy curvature for this transfer is $1/0.10123=9.88$ eV, of which 6.42 eV is already present in the bare response. These are linear-response curvatures, not energies for a complete transfer of one electron.

Three changes were made one at a time, with the other settings held fixed. The r2SCAN meta-GGA lowers $\kappa_s$ to 2.85 eV, 18% below the PBE value; its screened response was obtained by central differences of self-consistent populations. The def2-SVP basis, which also changes the Löwdin projectors, gives 3.35 eV, 3% lower. Lengthening all bonds by 5% gives 3.54 eV, 2% higher. The functional has the largest effect of these three, but the small change with def2-SVP does not show convergence with the basis. With PBE and the original geometry, $\kappa_s$ is 2.64 eV in 6-31+G, which adds diffuse functions, and 2.99 eV in def2-TZVP. These values are 24% and 14% below the 6-31G result. The 6-31+G numbers in this paragraph move by about 0.01 eV with the integration grid. The pseudo-inverse $U_F$ falls from 4.79 eV to 3.34 and 4.26 eV. The full curvature for the transfer moves the other way and by more, from 9.88 eV to 13.94 and 12.46 eV. Because the Löwdin projectors change with the basis, these shifts combine a change of projector with a change in the description of the electrons. The energies in (29) and in the table therefore compare conventions within one basis. Neither they nor the full curvature are converged properties of the ring. Within that basis, the convention alone moves $U_F$ from 4.31 to 15.71 eV.

**Relation to the material.** Thin LiF layers are used next to metal electrodes in organic light-emitting devices. The ring's bond length of 0.170 nm is short compared with roughly 0.20 nm in the crystal, each ion has two neighbours instead of six, and no surrounding crystal is present. It is therefore not a model from which to take a $U$ for a device layer. Its PBE Kohn-Sham gap is 5.43 eV (about 5.95 eV in 6-31+G and def2-TZVP). This orbital gap cannot be compared with the crystal's measured gap of roughly 14 eV, because it depends strongly on the method: in 6-31G the same ring gives 6.43 eV with r2SCAN and 14.8 eV with Hartree-Fock. At 300 K with $\mu$ in mid-gap, (26) gives a magnitude below $10^{-43}$ electrons per eV for the ring, so thermal exchange with a reservoir cannot repair its response matrix. A metal contact breaks the fixed-charge assumption by hybridizing with the layer. If the mean field depended only on the site populations, through an unchanged $K$, (25) shows that the neutral stiffness would remain 3.46 eV. The metal also screens $K$ itself, and neither that change nor the effect of the surrounding crystal is computed here.

When a complete set of projectors is used at fixed charge, a quoted on-site $U$ needs its reference: the grounded site, the background or the regularizer, applied equally to both response matrices. For a connected set of sites, comparing neutral combinations removes that dependence. It does not remove the dependence on projectors, basis, geometry or functional.
